**Ladder cancellation of the anomalous Hall conductivity in a Rashba ferromagnet**

For a parabolic Rashba gas of mass $m$, spin-orbit coupling $\alpha$, exchange $M$ and spin-independent, delta-correlated disorder of strength $W$, the ladder vertex correction cancels $\sigma_{\rm int}=-m\alpha^2M/[2\pi(M^2+2m\alpha^2E_F)]$ (in $e^2/\hbar$) when $E_F>M$ and $W\to0$. The program asserts that an interband sum over numerical eigenvectors agrees with this formula, and that the bare surface bubble and the sea term add up to the intrinsic value on both sides of $E_F=M$. It solves the self-energy and vertex equations numerically and asserts the dressed vertex, the vanishing ladder total and the Drude form of $\sigma_{xx}$. With one subband occupied it asserts that the ladder total is more than five times larger in magnitude than with two, and the output shows $-0.087\,e^2/h$. The crossed two-impurity diagrams, which are not part of the cancellation, are computed as a radial integral and asserted to agree with a two-dimensional Fourier calculation; the two values are 0.02165 and 0.02164 $e^2/h$. For the quantum-well example the output shows an intrinsic value of $-0.0084\,e^2/h$ and a ladder total that is zero to the printed digits. Crossed diagrams contribute $1.8\times10^{-5}\,e^2/h$ there, and a nonparabolic band leaves a ladder total of $0.0004\,e^2/h$.

## Numerical check

```python
"""
Anomalous Hall conductivity of a perpendicularly magnetized Rashba gas.
H = k^2/2m + alpha (k_y s_x - k_x s_y) + M s_z + V(r),  <V V'> = W delta(r-r').
Result under test: with both subbands occupied (E > M), the ladder vertex
correction cancels the intrinsic value
    sigma_int = - m alpha^2 M / (2 pi (M^2 + 2 m alpha^2 E))   (hbar = e = 1)
to zeroth order in W.  Crossed two-impurity diagrams are NOT part of that
cancellation and are evaluated separately.
Symbols: x = k^2, gamma = 1/(2 tau) = m W / 2, conductivity in e^2/hbar.
Real self-energy shifts are absorbed in E and M.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import hankel1

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]], dtype=complex)
SZ = np.array([[1, 0], [0, -1]], dtype=complex)


class Model:
    """Rashba ferromagnet; gap = None is parabolic, else two-band dispersion."""

    def __init__(self, m, alpha, M, gap=None):
        self.m, self.alpha, self.M, self.gap = m, alpha, M, gap

    def eps(self, x):
        t = x / (2 * self.m)
        if self.gap is None:
            return t
        return 0.5 * self.gap * (np.sqrt(1 + 4 * t / self.gap) - 1)

    def vel(self, x):
        v = np.sqrt(x) / self.m
        if self.gap is None:
            return v
        return v / np.sqrt(1 + 2 * x / (self.m * self.gap))


def circles(p, z):
    """lambda and k^2 of upper and lower subband at energy z (parabolic)."""
    so = p.m * p.alpha**2
    D = np.sqrt(so**2 + p.M**2 + 2 * so * z)
    lam_u, lam_l = D - so, D + so
    return lam_u, lam_l, 2 * p.m * (z - lam_u), 2 * p.m * (z + lam_l)


def panels(edges, order):
    t, w = np.polynomial.legendre.leggauss(order)
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return (mid + half * t).ravel(), (half * w).ravel()


def k_grid(p, E, gamma):
    """Nodes in x = k^2; weights contain the 1/(4 pi) of d^2k/(2 pi)^2."""
    xf = circles(p, E)[3]
    n = int(np.ceil(2 * xf / (4 * p.m * gamma)))
    fine = np.linspace(0, 2 * xf, n + 1)
    coarse = 2 * xf * 1.3 ** np.arange(1, 28)
    x, w = panels(np.concatenate([fine, coarse]), 12)
    return x, w / (4 * np.pi)


def intrinsic(p, E):
    """Interband Kubo sum from numerical eigenvectors."""
    total = 0.0
    for band, s in ((0, -1), (1, 1)):
        def f(x):
            return p.eps(x) + s * np.sqrt(p.M**2 + p.alpha**2 * x) - E
        if f(0.0) >= 0:
            continue
        xf = brentq(f, 0, 8 * p.m * (abs(E) + p.M + p.m * p.alpha**2),
                    xtol=1e-15, rtol=1e-13)
        x, w = panels(np.linspace(0, xf, 21), 12)
        k = np.sqrt(x)[:, None, None]
        h = p.eps(x)[:, None, None] * I2 - p.alpha * k * SY + p.M * SZ
        en, u = np.linalg.eigh(h)
        ud = np.conj(np.swapaxes(u, 1, 2))
        vx = ud @ (p.vel(x)[:, None, None] * I2 - p.alpha * SY) @ u
        vy = ud @ (p.alpha * SX) @ u
        o = 1 - band
        curv = 2 * (vx[:, band, o] * vy[:, o, band]).imag
        total += np.sum(w * curv / (en[:, 1] - en[:, 0])**2) / (4 * np.pi)
    return total


def sea(p, E, gamma):
    """Fermi-sea term, energy contour turned into the upper half plane."""
    x, w = k_grid(p, E, gamma)
    t, wt = panels(np.linspace(0, 1, 7), 12)
    scale = abs(E) + p.M
    total = 0.0
    for ti, wi in zip(t, wt):
        y = gamma + scale * ti / (1 - ti)
        det = (E + 1j * y - p.eps(x))**2 - p.M**2 - p.alpha**2 * x
        total += wi * scale / (1 - ti)**2 * np.sum(w / det**2).real
    return -2 * p.alpha**2 * p.M / np.pi * total


def surface(p, E, W, self_consistent=True):
    """Retarded-advanced bubble, bare and with the full ladder vertex."""
    gamma = p.m * W / 2
    x, w = k_grid(p, E, gamma)
    e = p.eps(x)
    s0, sz = -1j * gamma, 0j
    for _ in range(60 if self_consistent else 0):
        a, mz = E - s0 - e, p.M + sz
        det = a**2 - mz**2 - p.alpha**2 * x
        s0 = 1j * (W * np.sum(w * a / det)).imag
        sz = 1j * (W * np.sum(w * mz / det)).imag
    a, mz = E - s0 - e, p.M + sz
    det = a**2 - mz**2 - p.alpha**2 * x
    phi = 2 * np.pi * np.arange(8) / 8
    c = np.cos(phi)[None, :, None, None]
    s = np.sin(phi)[None, :, None, None]
    col = (slice(None), None, None, None)
    k, v = np.sqrt(x)[col], p.vel(x)[col]
    gr = (a[col] * I2 + p.alpha * k * (s * SX - c * SY) + mz * SZ) / det[col]
    ga = np.conj(np.swapaxes(gr, 2, 3))
    vx, vy = v * c * I2 - p.alpha * SY, v * s * I2 + p.alpha * SX

    def average(mat):
        return np.einsum('n,nabc->bc', w, mat) / 8

    def plane(mat):
        return np.array([np.trace(SX @ mat), np.trace(SY @ mat)]) / 2

    source = plane(W * average(gr @ vy @ ga))
    ladder = np.array([plane(W * average(gr @ q @ ga)) for q in (SX, SY)]).T
    vert = np.linalg.solve(np.eye(2) - ladder, source)
    dressed = vy + vert[0] * SX + vert[1] * SY
    bare = np.trace(average(vx @ gr @ vy @ ga)).real / (2 * np.pi)
    inner = gr @ dressed @ ga
    full = np.trace(average(vx @ inner)).real / (2 * np.pi)
    longit = np.trace(average(vy @ inner)).real / (2 * np.pi)
    return dict(bare=bare, full=full, longit=longit, vert=vert, s0=s0, sz=sz)


def crossed(p, E, gamma, R):
    """X and Psi diagrams as a radial integral; two tail extrapolations."""
    m, al, M = p.m, p.alpha, p.M
    lam_u, lam_l, x_u, x_l = circles(p, E + 1j * gamma)
    k_u, k_l = np.sqrt(x_u), np.sqrt(x_l)
    n = 4 * int(np.ceil(R * abs(k_l) / 4))
    r, w = panels(np.linspace(0, R, n + 1), 12)

    def wave(k):
        h0, h1 = hankel1(0, k * r), hankel1(1, k * r)
        return (0.25j * h0, -0.25j * k * h1,
                -0.25j * k**2 * (h0 - h1 / (k * r)))
    pu, pl = wave(k_u), wave(k_l)
    pref = 4 * m**2 / (x_l - x_u)
    g, g1, g2 = [pref * (b - a) for a, b in zip(pu, pl)]
    f, f1 = [-pref * (lam_l * pl[i] + lam_u * pu[i]) for i in (0, 1)]

    def mat(s0, sx, sy, sz):
        out = np.empty((len(r), 2, 2), dtype=complex)
        out[:, 0, 0], out[:, 1, 1] = s0 + sz, s0 - sz
        out[:, 0, 1], out[:, 1, 0] = sx - 1j * sy, sx + 1j * sy
        return out
    grp, grm = mat(f, 0, 1j * al * g1, M * g), mat(f, 0, -1j * al * g1, M * g)
    fc, gc, g1c = np.conj(f), np.conj(g), np.conj(g1)
    gap_ = mat(fc, 0, 1j * al * g1c, M * gc)
    gam_ = mat(fc, 0, -1j * al * g1c, M * gc)
    d1, d2, b1 = 2j * g1.imag, 2j * g2.imag, 2j * f1.imag
    jxp = mat(b1, 0, 1j * al * d2, M * d1)
    jxm = mat(-b1, 0, 1j * al * d2, -M * d1)
    jy = mat(0, -1j * al * d1 / r, 0, 0)

    def kernel(jp, jm):
        return grp @ grm @ jp + grp @ jm @ gap_ + jp @ gam_ @ gap_
    t1 = np.einsum('nab,nba->n', kernel(jy, jy), jxm)
    t2 = np.einsum('nab,nba->n', kernel(jxp, jxm), jy)
    part = (w * r * 0.5 * (t1 - t2) / m**4).real.reshape(n, 12).sum(axis=1)
    cum = np.cumsum(part)
    full, half, quarter = cum[n - 1], cum[n // 2 - 1], cum[n // 4 - 1]
    return 2 * full - half, 2 * half - quarter


def crossed_fourier(p, E, gamma, N=480, kmax=13.0):
    """Same diagrams from momentum-space propagators on a 2D Fourier grid.
    The kernel is the off-diagonal block of the crossed self-energy."""
    step = np.pi / kmax
    q = 2 * np.pi * np.fft.fftfreq(N, step)
    kx, ky = q[:, None, None, None], q[None, :, None, None]
    a = E + 1j * gamma - (kx**2 + ky**2) / (2 * p.m)
    det = a**2 - p.M**2 - p.alpha**2 * (kx**2 + ky**2)
    gr = (a * I2 + p.alpha * (ky * SX - kx * SY) + p.M * SZ) / det
    ga = np.conj(np.swapaxes(gr, 2, 3))

    def to_r(f):
        return np.fft.ifft2(f, axes=(0, 1)) / step**2

    def flip(f):
        return np.roll(np.flip(f, (0, 1)), 1, (0, 1))
    jx = flip(to_r(ga @ (kx / p.m * gr)))
    block = np.zeros((N, N, 4, 4), dtype=complex)
    block[..., :2, 2:] = to_r(gr @ (ky / p.m * ga))
    block[..., :2, :2], block[..., 2:, 2:] = to_r(gr), to_r(ga)
    ker = (block @ flip(block) @ block)[..., :2, 2:]
    W = 2 * gamma / p.m
    return (W**2 * step**2 / (2 * np.pi)
            * np.einsum('xyab,xyba->', ker, jx).real)


def closed_form(p, E):
    so = p.m * p.alpha**2
    return -so * p.M / (2 * np.pi * (p.M**2 + 2 * so * E))


# ---------------- tests in Hartree atomic units ----------------
p = Model(1.0, 0.5, 0.4)
E2, E1, W = 1.0, 0.1, 0.004
gam = p.m * W / 2
int2, int1 = intrinsic(p, E2), intrinsic(p, E1)
assert abs(int2 / closed_form(p, E2) - 1) < 1e-6
sea2, sea1 = sea(p, E2, gam), sea(p, E1, gam)
bare2 = surface(p, E2, W, False)['bare']
bare1 = surface(p, E1, W, False)['bare']
assert abs(sea2) < 0.01 * abs(int2)
assert abs(bare2 + sea2 - int2) < 0.02 * abs(int2)
assert abs(bare1 + sea1 - int1) < 0.02 * abs(int1)
assert abs(sea1) > 0.05 * abs(int1)

two, one = surface(p, E2, W), surface(p, E1, W)
assert abs(two['s0'].imag / (-gam) - 1) < 0.01
assert abs(two['sz'] / two['s0']) < 0.01
assert abs(one['sz'] / one['s0']) > 0.1
assert abs(two['vert'][0] + p.alpha) < 0.02 * p.alpha
assert abs(two['vert'][1]) < 0.02 * p.alpha
tot2, tot1 = two['full'] + sea2, one['full'] + sea1
assert abs(tot2) < 0.03 * abs(int2)
assert abs(tot1) > 5 * abs(tot2)
dens = p.m * (E2 + p.m * p.alpha**2) / np.pi
drude = dens / (2 * gam * p.m)
assert abs(two['longit'] / drude - 1) < 0.01

g_test = 0.08
cr_radial = crossed(p, E2, g_test, 160.0)[0]
cr_fourier = crossed_fourier(p, E2, g_test)
assert abs(cr_radial - cr_fourier) < 0.03 * (abs(int2) + abs(cr_radial))

tp = 2 * np.pi
print("TEST SET (atomic units): m=%.1f alpha=%.2f M=%.2f W=%.4f"
      % (p.m, p.alpha, p.M, W))
print("Two subbands, E = %.2f Ha; conductivities in e^2/h" % E2)
print("  intrinsic, Kubo sum        %.6f" % (tp * int2))
print("  intrinsic, closed form     %.6f" % (tp * closed_form(p, E2)))
print("  bare surface bubble        %.6f" % (tp * bare2))
print("  sea term                   %.6f" % (tp * sea2))
print("  ladder vertex part         %.6f" % (tp * (two['full'] - two['bare'])))
print("  ladder total with sea      %.6f" % (tp * tot2))
print("  vertex shift along s_x     %.5f a.u." % two['vert'][0].real)
print("  Im Sigma_z / Im Sigma_0    %.5f" % (two['sz'] / two['s0']).real)
print("  sigma_xx ladder / Drude    %.5f" % (two['longit'] / drude))
print("One subband, E = %.2f Ha; conductivities in e^2/h" % E1)
print("  intrinsic                  %.6f" % (tp * int1))
print("  bare bubble, sea term      %.6f  %.6f" % (tp * bare1, tp * sea1))
print("  ladder total with sea      %.6f" % (tp * tot1))
print("  Im Sigma_z / Im Sigma_0    %.4f" % (one['sz'] / one['s0']).real)
print("Crossed diagrams, E = %.2f Ha, gamma = %.2f Ha, in e^2/h"
      % (E2, g_test))
print("  radial, Fourier grid       %.6f  %.6f"
      % (tp * cr_radial, tp * cr_fourier))

# ---------------- worked example: energies in meV, lengths in nm ----------
mass, alpha, exch, fermi = 0.04, 10.0, 5.0, 60.0
mobility, temp, band_gap = 20000.0, 4.0, 400.0
meV = 1e-3 * const.e
unit = const.hbar**2 / const.m_e / meV / 1e-18
tau = mass * const.m_e * mobility * 1e-4 / const.e
gex = const.hbar / (2 * tau) / meV
q = Model(mass / unit, alpha, exch)
Wex = 2 * gex / q.m
lam_u, lam_l, x_u, x_l = circles(q, fermi)
k_u, k_l = np.sqrt(x_u), np.sqrt(x_l)
n_ex = (x_u + x_l) / (4 * np.pi)
int_ex = intrinsic(q, fermi)
assert abs(int_ex / closed_form(q, fermi) - 1) < 1e-6
lad = surface(q, fermi, Wex)
tot_ex = lad['full'] + sea(q, fermi, gex)
cr_a, cr_b = crossed(q, fermi, 0.0, 600 / (k_l - k_u))
assert abs(cr_a - cr_b) < 0.03 * (abs(int_ex) + abs(cr_a))
cr_g = crossed(q, fermi, gex, 600 / (k_l - k_u))[0]
kane = Model(q.m, alpha, exch, band_gap)
int_np = intrinsic(kane, fermi)
tot_np = surface(kane, fermi, Wex)['full'] + sea(kane, fermi, gex)
kT = const.k * temp / meV
siemens = const.e**2 / const.hbar * 1e6

print("EXAMPLE: mass %.3f m_e, alpha %.1f meV nm, M %.1f meV, E_F %.1f meV"
      % (mass, alpha, exch, fermi))
print("  mobility %.0f cm2/Vs, T %.1f K, rough gap %.0f meV"
      % (mobility, temp, band_gap))
print("  scattering time            %.4f ps" % (tau * 1e12))
print("  broadening hbar/(2 tau)    %.4f meV" % gex)
print("  electron density           %.4e cm^-2" % (n_ex * 1e14))
print("  Fermi k upper, lower       %.5f  %.5f nm^-1" % (k_u, k_l))
print("  lambda upper, lower        %.4f  %.4f meV" % (lam_u, lam_l))
print("  sigma_xx = n tau/m         %.3f e^2/h" % (tp * n_ex / (2 * gex * q.m)))
print("  intrinsic sigma_xy         %.6f e^2/h = %.5f uS"
      % (tp * int_ex, siemens * int_ex))
print("  vertex part, W -> 0        %.6f e^2/h" % (-tp * closed_form(q, fermi)))
print("  vertex part, this disorder %.6f e^2/h"
      % (tp * (lad['full'] - lad['bare'])))
print("NEGLECTED EFFECTS in the example")
print("  ladder total, this disorder    %.6f e^2/h" % (tp * tot_ex))
print("  crossed diagrams, W -> 0       %.6f e^2/h" % (tp * cr_a))
print("  crossed, this disorder         %.6f e^2/h" % (tp * cr_g))
print("  crossed (W -> 0) / intrinsic   %.4f" % (cr_a / int_ex))
print("  nonparabolic intrinsic         %.6f e^2/h" % (tp * int_np))
print("  nonparabolic ladder total      %.6f e^2/h" % (tp * tot_np))
print("  kT                             %.4f meV" % kT)
print("  (E_F - M)/kT                   %.1f" % ((fermi - exch) / kT))
print("checks complete")
```

Printed output:

```
TEST SET (atomic units): m=1.0 alpha=0.50 M=0.40 W=0.0040
Two subbands, E = 1.00 Ha; conductivities in e^2/h
  intrinsic, Kubo sum        -0.151515
  intrinsic, closed form     -0.151515
  bare surface bubble        -0.151469
  sea term                   -0.000045
  ladder vertex part         0.151286
  ladder total with sea      -0.000045
  vertex shift along s_x     -0.49989 a.u.
  Im Sigma_z / Im Sigma_0    -0.00026
  sigma_xx ladder / Drude    1.00427
One subband, E = 0.10 Ha; conductivities in e^2/h
  intrinsic                  -0.240938
  bare bubble, sea term      -0.124973  -0.115963
  ladder total with sea      -0.086525
  Im Sigma_z / Im Sigma_0    -0.5178
Crossed diagrams, E = 1.00 Ha, gamma = 0.08 Ha, in e^2/h
  radial, Fourier grid       0.021649  0.021637
EXAMPLE: mass 0.040 m_e, alpha 10.0 meV nm, M 5.0 meV, E_F 60.0 meV
  mobility 20000 cm2/Vs, T 4.0 K, rough gap 400 meV
  scattering time            0.4549 ps
  broadening hbar/(2 tau)    0.7235 meV
  electron density           1.0034e+12 cm^-2
  Fermi k upper, lower       0.23911  0.26253 nm^-1
  lambda upper, lower        5.5423  5.6473 meV
  sigma_xx = n tau/m         82.997 e^2/h
  intrinsic sigma_xy         -0.008386 e^2/h = -0.32487 uS
  vertex part, W -> 0        0.008386 e^2/h
  vertex part, this disorder 0.008185 e^2/h
NEGLECTED EFFECTS in the example
  ladder total, this disorder    -0.000000 e^2/h
  crossed diagrams, W -> 0       0.000018 e^2/h
  crossed, this disorder         0.000018 e^2/h
  crossed (W -> 0) / intrinsic   -0.0022
  nonparabolic intrinsic         -0.010582 e^2/h
  nonparabolic ladder total      0.000432 e^2/h
  kT                             0.3447 meV
  (E_F - M)/kT                   159.6
checks complete
```
